# Pb0 centres at a (100) silicon interface: field along the normal: verification in Python

```python
# Result under test: spin-1/2 Pb0 centres with axial g tensors about the four
# <111> bond lines of silicon give ONE resonance for a field along [100], at
#     g_n = sqrt((g_par^2 + 2 g_perp^2) / 3).
# g_par, g_perp: principal g values along and across the dangling bond.
# The x axis is the interface normal [100]. Spin energies are divided by the
# Bohr magneton, so they are in tesla. Resonance: level gap = photon energy.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

g_par, g_perp = 2.0013, 2.0081
frequency = 9.4e9                      # Hz
temperature = 300.0                    # K
mu_b = const.physical_constants["Bohr magneton"][0]
photon = const.h * frequency / mu_b    # tesla

spin = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]], dtype=complex)
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
normal = np.array([1.0, 0.0, 0.0])
in_plane = np.array([0.0, 1.0, 1.0]) / np.sqrt(2)


def axial(along, across, axis):
    return across * np.eye(3) + (along - across) * np.outer(axis, axis)


def gap(tensor, field_vector):
    """Zeeman level gap from diagonalization, in tesla."""
    hamiltonian = np.einsum("i,ij,jab->ab", field_vector, tensor, spin)
    levels = np.linalg.eigvalsh(hamiltonian)
    return levels[1] - levels[0]


def g_effective(tensor, direction):
    return gap(tensor, direction)


def resonance_field(tensor, direction):
    return brentq(lambda b: gap(tensor, b * direction) - photon,
                  0.1, 1.0, xtol=1e-14, rtol=1e-14)


def count_lines(fields, resolution=1e-10):
    return 1 + int(np.sum(np.diff(np.sort(fields)) > resolution))


tensors = [axial(g_par, g_perp, a) for a in bonds]

# Field along the normal: four diagonalizations against the derived formula
g_n = np.sqrt((g_par**2 + 2 * g_perp**2) / 3)
fields_normal = np.array([resonance_field(t, normal) for t in tensors])
field_n = photon / g_n
assert count_lines(fields_normal) == 1
assert np.allclose(fields_normal, field_n, rtol=1e-11, atol=0)
angles = np.degrees(np.arccos(np.abs(bonds @ normal)))

# Contrast: field in the interface plane along [011] gives two lines
fields_plane = np.array([resonance_field(t, in_plane) for t in tensors])
g_plane = np.sort([g_effective(t, in_plane) for t in tensors])
assert count_lines(fields_plane) == 2
assert np.allclose(g_plane[:2], np.sqrt((2 * g_par**2 + g_perp**2) / 3),
                   rtol=1e-12, atol=0)
assert np.allclose(g_plane[2:], g_perp, rtol=1e-12, atol=0)

# Any direction: angular law, mean of g^2, and spread that vanishes only
# when at most one cube-axis component of the direction is nonzero
rng = np.random.default_rng(7)
for _ in range(100):
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    squares = np.array([g_effective(t, n)**2 for t in tensors])
    c2 = (bonds @ n)**2
    assert np.allclose(squares, g_par**2 * c2 + g_perp**2 * (1 - c2),
                       rtol=1e-12, atol=0)
    assert abs(squares.mean() - g_n**2) < 1e-12
    x2, y2, z2 = n**2
    spread = 16 / 9 * (x2 * y2 + y2 * z2 + z2 * x2) * (g_par**2 - g_perp**2)**2
    assert abs(np.sum((squares - g_n**2)**2) - spread) < 1e-13

# Lower symmetry: quarter turns about the normal keep a single line
quarter = np.array([[1, 0, 0], [0, 0, -1], [0, 1, 0]], dtype=float)


def turned_copies(tensor):
    turns = [np.linalg.matrix_power(quarter, k) for k in range(4)]
    return [r @ tensor @ r.T for r in turns]


for _ in range(20):
    m = rng.normal(size=(3, 3))
    general = 2 * np.eye(3) + 0.01 * (m + m.T)
    copies = turned_copies(general)
    assert count_lines([resonance_field(t, normal) for t in copies]) == 1
    assert count_lines([resonance_field(t, in_plane) for t in copies]) > 1

# Non-axial tensor: e3 lies in the plane of bond and normal, e2 across it
e1 = bonds[0]
e2 = np.array([0, 1, -1]) / np.sqrt(2)
e3 = np.array([-2, 1, 1]) / np.sqrt(6)
rhombic = 0.0004
shift_e2 = g_effective(tensors[0] + rhombic * np.outer(e2, e2), normal) - g_n
shift_e3 = g_effective(tensors[0] + rhombic * np.outer(e3, e3), normal) - g_n
assert abs(shift_e2) < 1e-12
assert abs(shift_e3 / (2 * rhombic / 3) - 1) < 0.01   # linear in small change

# Principal axis tilted from the bond towards the normal
tilt_deg = 1.0
tilt = np.radians(tilt_deg)
tilted_axis = np.cos(tilt) * e1 - np.sin(tilt) * e3
assert tilted_axis @ normal > e1 @ normal
shift_axis = g_effective(axial(g_par, g_perp, tilted_axis), normal) - g_n

# Misaligned field: three lines, outer separation linear in the small tilt
tilted_field = np.cos(tilt) * normal + np.sin(tilt) * in_plane
g_tilted = np.sort([g_effective(t, tilted_field) for t in tensors])
b_tilted = np.array([resonance_field(t, tilted_field) for t in tensors])
assert count_lines(b_tilted) == 3
separation_g = g_tilted[-1] - g_tilted[0]
separation_linear = 2 * np.sqrt(2) / 3 * tilt * (g_perp**2 - g_par**2) / g_n
assert abs(separation_g / separation_linear - 1) < 1e-3  # next order tilt^2
separation_b = np.ptp(b_tilted)

# Strain spread of g_perp: sensitivity by finite difference
step = 1e-5
slope = (g_effective(axial(g_par, g_perp + step, e1), normal)
         - g_effective(axial(g_par, g_perp - step, e1), normal)) / (2 * step)
assert abs(slope - 2 * g_perp / (3 * g_n)) < 1e-8
sigma_perp = 0.0005
sigma_b = field_n * slope * sigma_perp / g_n
width_pp = 2 * sigma_b                 # derivative of a Gaussian line

# Rounding of both given principal values by half a unit of the last decimal
half_unit = 0.00005
rounding = g_effective(axial(g_par + half_unit, g_perp + half_unit, e1),
                       normal) - g_n

# Dipolar field scale of one neighbour at the mean spacing
density_cm2 = 1e12
spacing = 1 / np.sqrt(density_cm2 * 1e4)
dipolar = const.mu_0 / (4 * np.pi) * (g_n * mu_b / 2) / spacing**3

# Silicon-29 hyperfine doublet (nuclear Zeeman term left out)
a_par, a_perp, fraction_29 = 15e-3, 9e-3, 0.047
a_tensor = g_n * axial(a_par, a_perp, e1)
electron = np.einsum("i,ij,jab->ab", field_n * normal, tensors[0], spin)
h4 = np.kron(electron, np.eye(2))
for i in range(3):
    for j in range(3):
        h4 = h4 + a_tensor[i, j] * np.kron(spin[i], spin[j])
lev = np.linalg.eigvalsh(h4)
doublet = ((lev[3] - lev[0]) - (lev[2] - lev[1])) / g_n
doublet_formula = np.sqrt((g_par**2 * a_par**2
                           + 2 * g_perp**2 * a_perp**2) / 3) / g_n
assert abs(doublet / doublet_formula - 1) < 5e-3   # order (A/B)^2 left out

linear_mean = (g_par + 2 * g_perp) / 3
polarization = np.tanh(const.h * frequency / (2 * const.k * temperature))

print(f"g along bond, g_par: {g_par:.4f}")
print(f"g across bond, g_perp: {g_perp:.4f}")
print(f"microwave frequency: {frequency / 1e9:.1f} GHz")
print("angles of four bond lines to normal:",
      " ".join(f"{x:.3f}" for x in angles), "degrees")
print(f"g_par squared: {g_par**2:.6f}")
print(f"g_perp squared: {g_perp**2:.6f}")
print(f"g_n squared: {g_n**2:.6f}")
print(f"g_n, field along normal: {g_n:.7f}")
print(f"linear mean of principal values: {linear_mean:.7f}")
print(f"g_n minus linear mean: {g_n - linear_mean:.2e}")
print("resonance fields of four centres, field along normal:",
      " ".join(f"{1e3 * b:.4f}" for b in fields_normal), "mT")
print(f"number of lines, field along normal: {count_lines(fields_normal)}")
print("g of four centres, field along [011]:",
      " ".join(f"{g:.6f}" for g in g_plane))
print("resonance fields, field along [011]:",
      " ".join(f"{1e3 * b:.4f}" for b in fields_plane), "mT")
print(f"number of lines, field along [011]: {count_lines(fields_plane)}")
print(f"field misalignment towards [011]: {tilt_deg:.1f} degree")
print("g of four centres, misaligned field:",
      " ".join(f"{g:.6f}" for g in g_tilted))
print(f"number of lines, misaligned field: {count_lines(b_tilted)}")
print(f"outer separation in g, diagonalization: {separation_g:.3e}")
print(f"outer separation in g, linear formula: {separation_linear:.3e}")
print(f"outer separation in field: {1e3 * separation_b:.4f} mT")
print(f"assumed non-axial change of one principal value: {rhombic:.4f}")
print(f"g_n shift, change in plane of bond and normal: {shift_e3:.3e}")
print(f"g_n shift, change across that plane: {abs(shift_e2):.1e}")
print(f"g_n shift, principal axis {tilt_deg:.1f} degree towards normal: "
      f"{shift_axis:.3e}")
print(f"assumed strain spread of g_perp (std. dev.): {sigma_perp:.4f}")
print(f"sensitivity d g_n / d g_perp: {slope:.4f}")
print(f"strain linewidth, peak to peak: {1e3 * width_pp:.3f} mT")
print(f"g_n change from rounding of inputs: {rounding:.1e}")
print(f"assumed density of centres: {density_cm2:.1e} per cm2")
print(f"mean spacing of centres: {spacing * 1e9:.1f} nm")
print(f"dipolar field of one neighbour: {1e3 * dipolar:.5f} mT")
print(f"rough Si-29 hyperfine, along bond: {1e3 * a_par:.1f} mT")
print(f"rough Si-29 hyperfine, across bond: {1e3 * a_perp:.1f} mT")
print(f"Si-29 doublet splitting, diagonalization: {1e3 * doublet:.2f} mT")
print(f"Si-29 doublet splitting, formula: {1e3 * doublet_formula:.2f} mT")
print(f"rough fraction of centres on Si-29: {100 * fraction_29:.1f} %")
print(f"temperature: {temperature:.0f} K")
print(f"spin polarization at this temperature: {polarization:.2e}")
print("finished without a failed check")
```

Running it gives:

```
g along bond, g_par: 2.0013
g across bond, g_perp: 2.0081
microwave frequency: 9.4 GHz
angles of four bond lines to normal: 54.736 54.736 54.736 54.736 degrees
g_par squared: 4.005202
g_perp squared: 4.032466
g_n squared: 4.023378
g_n, field along normal: 2.0058359
linear mean of principal values: 2.0058333
g_n minus linear mean: 2.56e-06
resonance fields of four centres, field along normal: 334.8273 334.8273 334.8273 334.8273 mT
number of lines, field along normal: 1
g of four centres, field along [011]: 2.003569 2.003569 2.008100 2.008100
resonance fields, field along [011]: 335.2061 335.2061 334.4498 334.4498 mT
number of lines, field along [011]: 2
field misalignment towards [011]: 1.0 degree
g of four centres, misaligned field: 2.005723 2.005837 2.005837 2.005947
number of lines, misaligned field: 3
outer separation in g, diagonalization: 2.236e-04
outer separation in g, linear formula: 2.237e-04
outer separation in field: 0.0373 mT
assumed non-axial change of one principal value: 0.0004
g_n shift, change in plane of bond and normal: 2.670e-04
g_n shift, change across that plane: 4.4e-16
g_n shift, principal axis 1.0 degree towards normal: -1.125e-04
assumed strain spread of g_perp (std. dev.): 0.0005
sensitivity d g_n / d g_perp: 0.6674
strain linewidth, peak to peak: 0.111 mT
g_n change from rounding of inputs: 5.0e-05
assumed density of centres: 1.0e+12 per cm2
mean spacing of centres: 10.0 nm
dipolar field of one neighbour: 0.00093 mT
rough Si-29 hyperfine, along bond: 15.0 mT
rough Si-29 hyperfine, across bond: 9.0 mT
Si-29 doublet splitting, diagonalization: 11.35 mT
Si-29 doublet splitting, formula: 11.35 mT
rough fraction of centres on Si-29: 4.7 %
temperature: 300 K
spin polarization at this temperature: 7.52e-04
finished without a failed check
```
